# Oxygen-Pressure Laws for Ions, Electrons and Holes in Acceptor-Doped Oxides: a program that tests the result

```python
"""Defect equilibrium of an acceptor-doped oxide at fixed temperature.
Result under test: if n and p are much smaller than the acceptor density A,
  V = A/2,  n = sqrt(2K/A) P^(-1/4),  p = Ki sqrt(A/(2K)) P^(+1/4),
so the ionic conductivity 2 e uV V is independent of oxygen pressure.
V, n, p: densities of doubly charged oxygen vacancies, electrons, holes (cm^-3)
P: oxygen pressure / 1 bar; K = V n^2 sqrt(P); Ki = n p.
The reference solution uses Fermi-Dirac integrals, vacancy site exclusion and
charge neutrality, with no mass-action law.  Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

temperature = 1200.0
acceptors = 1.0e20
oxygen_sites = 5.0e22
gap = 3.0
reduction_energy = 4.4
mob_vac, mob_n, mob_p = 1.0e-4, 1.0, 0.5
charge = const.e
kT = const.k * temperature / const.e

# Quadrature for parabolic bands, with band energy = kT x^2.
nodes, weights = np.polynomial.legendre.leggauss(100)
x = 4.0 * (nodes + 1.0)
wx = 4.0 * weights
dos_factor = (2 * const.m_e * const.k * temperature / const.hbar**2)**1.5
dos_factor *= 1.0e-6 / (2 * np.pi**2)


def band_density(eta):
    """Carrier density; eta is the Fermi level from the band edge over kT."""
    return dos_factor * np.sum(wx * 2 * x**2 / (1 + np.exp(x**2 - eta)))


def densities_at(mu, pressure):
    vacancy_cost = (reduction_energy + 2 * mu) / kT + 0.5 * np.log(pressure)
    vacancies = oxygen_sites / (1 + np.exp(vacancy_cost))
    return vacancies, band_density(mu / kT), band_density(-(gap + mu) / kT)


def solve(pressure, doping=acceptors):
    """Return V, n, p from the neutrality condition."""
    def net_charge(mu):
        v, n, p = densities_at(mu, pressure)
        return (2 * v + p - doping - n) / doping
    mu = brentq(net_charge, -gap, 0.0, xtol=1e-14, rtol=1e-14)
    return np.array(densities_at(mu, pressure))


def slopes(pressure, doping=acceptors):
    """Logarithmic pressure derivatives of V, n, p by central difference."""
    h = 0.02
    upper = np.log(solve(pressure * np.exp(h), doping))
    lower = np.log(solve(pressure * np.exp(-h), doping))
    return (upper - lower) / (2 * h)


def conductivities(pressure):
    v, n, p = solve(pressure)
    return charge * np.array([2 * mob_vac * v, mob_n * n, mob_p * p])


# Derived constants and limiting laws.
Nc = 2 * (const.m_e * const.k * temperature
          / (2 * np.pi * const.hbar**2))**1.5 * 1.0e-6
Ki = Nc**2 * np.exp(-gap / kT)
K = oxygen_sites * Nc**2 * np.exp(-reduction_energy / kT)
n_one = np.sqrt(2 * K / acceptors)
p_one = Ki / n_one
sigma_ion = charge * mob_vac * acceptors

# Site occupation from direct minimization of a configurational free energy.
site_count = 200000
k = np.arange(site_count + 1)
log_ways = (gammaln(site_count + 1) - gammaln(k + 1)
            - gammaln(site_count - k + 1))
for cost in (1.0, 5.0):
    best = k[np.argmin(cost * k - log_ways)]
    assert abs(best - site_count / (1 + np.exp(cost))) < 2

# Nondegenerate band density against the Fermi-Dirac integral.
assert abs(band_density(-12.0) / (Nc * np.exp(-12.0)) - 1) < 1e-5

# Limiting laws and quarter-power exponents over twenty decades.
pressures = [1e-20, 1e-15, 1e-10, 1e-5, 1.0]
table = []
for P in pressures:
    full = solve(P)
    limit = np.array([acceptors / 2, n_one * P**-0.25, p_one * P**0.25])
    assert np.all(np.abs(full / limit - 1) < 5e-3)
    exponent = slopes(P)
    assert np.all(np.abs(exponent - [0, -0.25, 0.25]) < 1e-3)
    table.append((P, full, limit, exponent, conductivities(P)))

# Parametric solution and general exponents, also far from the limiting laws.
# The tolerances allow for weak degeneracy and site exclusion.
for doping, P in [(1e20, 1e-22), (1e16, 1e-6), (1e15, 1e-18), (1e16, 1e10)]:
    v, n, p = solve(P, doping)
    v_param = (doping + n - Ki / n) / 2
    assert abs(K**2 / (v_param**2 * n**4) / P - 1) < 0.02
    s = (n + p) / v
    expected = np.array([-s / (2 * (4 + s)), -1 / (4 + s), 1 / (4 + s)])
    assert np.all(np.abs(slopes(P, doping) - expected) < 1e-3)
weak_doping, weak_P = 1e15, 1e-18
weak = solve(weak_P, weak_doping)
weak_slope = slopes(weak_P, weak_doping)
assert abs(weak_slope[1] + 1 / 6) < 1e-3

# Dependence on doping at fixed pressure.
doping_ratio = solve(1e-10, 4 * acceptors) / solve(1e-10)
assert np.all(np.abs(doping_ratio / [4, 0.5, 2] - 1) < 5e-3)

# Edges of the window in which n and p are at most one percent of A.
eps = 0.01
P_low = (2 * K / acceptors)**2 / (eps * acceptors)**4
P_high = (2 * K / acceptors)**2 * (eps * acceptors / Ki)**4
assert abs(solve(P_low)[1] / (eps * acceptors) - 1) < 0.02
assert abs(solve(P_high)[2] / (eps * acceptors) - 1) < 0.02
assert abs(P_high / P_low / ((eps * acceptors)**8 / Ki**4) - 1) < 1e-9

# Equal carrier densities and the minimum electronic conductivity.
P_equal = (2 * K / (acceptors * Ki))**2
v, n, p = solve(P_equal)
assert abs(n / p - 1) < 5e-3
P_min = P_equal * (mob_n / mob_p)**2
sigma_min = 2 * charge * np.sqrt(mob_n * mob_p * Ki)
found = minimize_scalar(lambda q: np.log(np.sum(conductivities(10**q)[1:])),
                        bounds=(-12, 0), method="bounded",
                        options={"xatol": 1e-6})
assert abs(found.x - np.log10(P_min)) < 0.01
assert abs(np.exp(found.fun) / sigma_min - 1) < 1e-3

# Pressure range in which ions carry at least 90 percent of the current.
t_goal = 0.9
allowed = sigma_ion * (1 / t_goal - 1)
a_n = charge * mob_n * n_one
a_p = charge * mob_p * p_one
root = np.sqrt(allowed**2 - 4 * a_n * a_p)
t_edges = [((allowed - root) / (2 * a_p))**4,
           ((allowed + root) / (2 * a_p))**4]
for edge in t_edges:
    sig = conductivities(edge)
    assert abs(sig[0] / sig.sum() - t_goal) < 1e-3
sig = conductivities(np.sqrt(t_edges[0] * t_edges[1]))
assert sig[0] / sig.sum() > t_goal
t_max = sigma_ion / (sigma_ion + sigma_min)
sig = conductivities(P_min)
assert abs(sig[0] / sig.sum() - t_max) < 1e-3

print(f"Temperature: {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Acceptor density A: {acceptors:.3e} cm^-3")
print(f"Oxygen site density: {oxygen_sites:.3e} cm^-3")
print(f"Band gap: {gap:.2f} eV; reduction G: {reduction_energy:.2f} eV")
print(f"Mobilities uV, un, up: {mob_vac:.1e}, {mob_n:.2f}, {mob_p:.2f} cm^2/(V s)")
print(f"Band density Nc = Nv: {Nc:.4e} cm^-3")
print(f"Ki: {Ki:.4e} cm^-6; sqrt(Ki): {np.sqrt(Ki):.4e} cm^-3")
print(f"K (P relative to 1 bar): {K:.4e} cm^-9")
print(f"Limiting V: {acceptors / 2:.4e} cm^-3")
print(f"Limiting n at 1 bar: {n_one:.4e} cm^-3")
print(f"Limiting p at 1 bar: {p_one:.4e} cm^-3")
print(f"Limiting ionic conductivity: {sigma_ion:.4e} S/cm")
for P, full, limit, exponent, sig in table:
    print(f"P = {P:.0e} bar, full V, n, p: "
          f"{full[0]:.4e}, {full[1]:.4e}, {full[2]:.4e} cm^-3")
    print(f"  limiting n, p: {limit[1]:.4e}, {limit[2]:.4e} cm^-3")
    print(f"  exponents of V, n, p: {exponent[0]:.5f}, "
          f"{exponent[1]:.5f}, {exponent[2]:.5f} (no unit)")
    print(f"  sigma ion, n, p: {sig[0]:.4e}, {sig[1]:.4e}, {sig[2]:.4e} S/cm")
    print(f"  ionic transference number: {sig[0] / sig.sum():.4f} (no unit)")
print(f"Weak doping: A = {weak_doping:.1e} cm^-3, P = {weak_P:.1e} bar")
print(f"  V, n: {weak[0]:.4e}, {weak[1]:.4e} cm^-3")
print(f"  electron exponent: {weak_slope[1]:.5f} (no unit)")
print("Fourfold A, ratios of V, n, p: "
      f"{doping_ratio[0]:.4f}, {doping_ratio[1]:.4f}, {doping_ratio[2]:.4f}")
print(f"Window fraction epsilon: {eps:.2f} (no unit)")
print(f"Window edges: {P_low:.3e} and {P_high:.3e} bar (upper is formal)")
print(f"Equal n and p at: {P_equal:.4e} bar")
print(f"Minimum electronic conductivity at: {P_min:.4e} bar")
print(f"Minimum electronic conductivity: {sigma_min:.4e} S/cm")
print(f"Largest ionic transference number: {t_max:.4f} (no unit)")
print(f"Ionic transference {t_goal:.2f} at: {t_edges[0]:.3e} and {t_edges[1]:.3e} bar")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 1200 K; kT = 0.10341 eV
Acceptor density A: 1.000e+20 cm^-3
Oxygen site density: 5.000e+22 cm^-3
Band gap: 3.00 eV; reduction G: 4.40 eV
Mobilities uV, un, up: 1.0e-04, 1.00, 0.50 cm^2/(V s)
Band density Nc = Nv: 2.0075e+20 cm^-3
Ki: 1.0136e+28 cm^-6; sqrt(Ki): 1.0068e+14 cm^-3
K (P relative to 1 bar): 6.6851e+44 cm^-9
Limiting V: 5.0000e+19 cm^-3
Limiting n at 1 bar: 3.6565e+12 cm^-3
Limiting p at 1 bar: 2.7721e+15 cm^-3
Limiting ionic conductivity: 1.6022e-03 S/cm
P = 1e-20 bar, full V, n, p: 5.0182e+19, 3.6457e+17, 2.7785e+10 cm^-3
  limiting n, p: 3.6565e+17, 2.7721e+10 cm^-3
  exponents of V, n, p: -0.00091, -0.24939, 0.24955 (no unit)
  sigma ion, n, p: 1.6080e-03, 5.8411e-02, 2.2259e-09 S/cm
  ionic transference number: 0.0268 (no unit)
P = 1e-15 bar, full V, n, p: 5.0010e+19, 2.0549e+16, 4.9326e+11 cm^-3
  limiting n, p: 2.0562e+16, 4.9296e+11 cm^-3
  exponents of V, n, p: -0.00005, -0.24997, 0.24997 (no unit)
  sigma ion, n, p: 1.6025e-03, 3.2923e-03, 3.9514e-08 S/cm
  ionic transference number: 0.3274 (no unit)
P = 1e-10 bar, full V, n, p: 5.0001e+19, 1.1557e+15, 8.7706e+12 cm^-3
  limiting n, p: 1.1563e+15, 8.7662e+12 cm^-3
  exponents of V, n, p: -0.00000, -0.25000, 0.25000 (no unit)
  sigma ion, n, p: 1.6022e-03, 1.8516e-04, 7.0260e-07 S/cm
  ionic transference number: 0.8961 (no unit)
P = 1e-05 bar, full V, n, p: 5.0000e+19, 6.4991e+13, 1.5596e+14 cm^-3
  limiting n, p: 6.5023e+13, 1.5589e+14 cm^-3
  exponents of V, n, p: -0.00000, -0.25000, 0.25000 (no unit)
  sigma ion, n, p: 1.6022e-03, 1.0413e-05, 1.2494e-05 S/cm
  ionic transference number: 0.9859 (no unit)
P = 1e+00 bar, full V, n, p: 4.9999e+19, 3.6547e+12, 2.7734e+15 cm^-3
  limiting n, p: 3.6565e+12, 2.7721e+15 cm^-3
  exponents of V, n, p: -0.00001, -0.25000, 0.25000 (no unit)
  sigma ion, n, p: 1.6021e-03, 5.8556e-07, 2.2218e-04 S/cm
  ionic transference number: 0.8779 (no unit)
Weak doping: A = 1.0e+15 cm^-3, P = 1.0e-18 bar
  V, n: 5.5045e+17, 1.0999e+18 cm^-3
  electron exponent: -0.16650 (no unit)
Fourfold A, ratios of V, n, p: 4.0000, 0.4993, 2.0030
Window fraction epsilon: 0.01 (no unit)
Window edges: 1.788e-22 and 1.693e+10 bar (upper is formal)
Equal n and p at: 1.7399e-06 bar
Minimum electronic conductivity at: 6.9595e-06 bar
Minimum electronic conductivity: 2.2812e-05 S/cm
Largest ionic transference number: 0.9860 (no unit)
Ionic transference 0.90 at: 1.192e-10 and 4.062e-01 bar
ALL CHECKS PASSED
```
